**Three-site Hubbard chain: negative central spin density and its cost for a determinant**

For three electrons with hopping $t$ and repulsion $U>0$, the ground doublet has energy $-e$, and its central spin density $m_2$ is negative. The program builds the many-electron operators explicitly and diagonalizes the Hamiltonian at seven values of $U/t$ from 0.5 to 50. It asserts that the energy, state weights, spin densities and total spin agree with the derived formulas, and it checks the weak- and strong-repulsion limits. For 400 random restricted determinants it asserts that each site spin density equals the squared modulus of the singly occupied orbital, and hence is not negative. For 400 random unrestricted ones it asserts the formula for $\langle S^2\rangle$ and, in the 71 cases with $m_2<0$, the bound $\langle S^2\rangle\ge\tfrac34+m_2^2$. A Kohn–Sham determinant with spin-dependent potentials is asserted to reproduce the spin densities and to reach this bound. At $U=4t$ the output shows $m_2=-0.2472$, with $\langle S^2\rangle=0.75$ for the interacting state and $0.811$ for the Kohn–Sham determinant.

## Verification by program

```python
# Three-site Hubbard chain, three electrons, hopping t = 1 (energy unit), repulsion U.
# Result under test: the ground doublet (Sz = +1/2) has energy -e, where e > 0 solves
#   e*((e+U)^2 - 2) = 6*(e+U),
# and its central spin density is
#   m2 = -2*(1/e^2 - 1/(e+U)^2) / (1 + 2/(e+U)^2 + 6/e^2) < 0 for U > 0.
# A restricted open-shell determinant has spin density >= 0 on every site; an
# unrestricted one with m2 < 0 has <S^2> >= 3/4 + m2^2.
# The reference side is explicit many-electron algebra in the 64-dimensional Fock space.
import numpy as np
from functools import reduce

# ---------- Fock space: modes 0-2 are spin up, modes 3-5 spin down ----------
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
one = np.eye(2)
ann = [reduce(np.kron, [parity] * p + [lower] + [one] * (5 - p)) for p in range(6)]
cre = [a.T for a in ann]
num = [c @ a for c, a in zip(cre, ann)]
vacuum = np.zeros(64)
vacuum[0] = 1.0
hopping = np.zeros((64, 64))
for s in (0, 3):
    for i in (0, 1):
        term = cre[s + i] @ ann[s + i + 1]
        hopping -= term + term.T
double_occ = sum(num[i] @ num[i + 3] for i in range(3))
s_plus = sum(cre[i] @ ann[i + 3] for i in range(3))
s_z = 0.5 * sum(num[i] - num[i + 3] for i in range(3))
s_squared = s_plus.T @ s_plus + s_z @ s_z + s_z
n_total = np.diag(sum(num))
three = np.where(np.isclose(n_total, 3))[0]
doublet_sector = np.where(np.isclose(n_total, 3) & np.isclose(np.diag(s_z), 0.5))[0]


def mean(op, state):
    return float(np.real(np.vdot(state, op @ state)))


def spin_density(state):
    return np.array([mean(num[i] - num[i + 3], state) for i in range(3)])


def density(state):
    return np.array([mean(num[i] + num[i + 3], state) for i in range(3)])


def exact_ground(U):
    H = hopping + U * double_occ
    val, vec = np.linalg.eigh(H[np.ix_(doublet_sector, doublet_sector)])
    state = np.zeros(64)
    state[doublet_sector] = vec[:, 0]
    return val[0], state


def determinant(up_orbitals, down_orbitals):
    state = vacuum.astype(complex)
    for offset, orbitals in ((3, down_orbitals), (0, up_orbitals)):
        for orb in orbitals:
            state = sum(orb[i] * cre[offset + i] for i in range(3)) @ state
    return state


def formula(U):
    roots = np.roots([1.0, 2 * U, U * U - 8, -6 * U])
    positive = [r.real for r in roots if abs(r.imag) < 1e-9 and r.real > 1e-9]
    assert len(positive) == 1
    e = positive[0]
    amp2 = np.array([6 / e**2, 1.0, 2 / (e + U)**2])
    m2 = -2 * (1 / e**2 - 1 / (e + U)**2) / amp2.sum()
    return e, amp2 / amp2.sum(), m2


# ---------- hole/down-electron basis and the three-state matrix ----------
filled_up = cre[0] @ cre[1] @ cre[2] @ vacuum


def pair(i, j):  # hole on site i, down electron on site j, sites counted 1..3
    return (-1) ** i * cre[3 + j - 1] @ ann[i - 1] @ filled_up


G = (2 * pair(2, 2) + pair(1, 1) + pair(3, 3)) / np.sqrt(6)
D = (pair(1, 2) + pair(2, 1) + pair(2, 3) + pair(3, 2)) / 2
C = (pair(1, 3) + pair(3, 1)) / np.sqrt(2)
basis = np.array([G, D, C]).T
quartet = (pair(2, 2) - pair(1, 1) - pair(3, 3)) / np.sqrt(3)
assert np.allclose(basis.T @ basis, np.eye(3))
assert np.allclose(s_squared @ quartet, 3.75 * quartet)
assert np.allclose(s_squared @ basis, 0.75 * basis)
central_m = basis.T @ (num[1] - num[4]) @ basis
assert np.allclose(central_m, np.diag([-1 / 3, 0, 1]))
all_pairs = np.array([pair(i, j) for i in (1, 2, 3) for j in (1, 2, 3)]).T

U_table = [0.5, 1.0, 2.0, 4.0, 8.0, 16.0, 50.0]
for U in U_table:
    H = hopping + U * double_occ
    small = np.array([[0, -6**0.5, 0], [-6**0.5, U, -2**0.5], [0, -2**0.5, U]])
    assert np.allclose(H @ basis, basis @ small)      # closed under H
    assert np.allclose(H @ quartet, 0)
    H_pairs = all_pairs.T @ H @ all_pairs
    assert np.max(H_pairs - np.diag(np.diag(H_pairs))) < 1e-12
    E, psi = exact_ground(U)
    e, weights, m2 = formula(U)
    amplitudes = all_pairs.T @ psi
    assert np.all(amplitudes * np.sign(amplitudes[0]) > 1e-8)
    assert abs(E + e) < 1e-9
    assert np.allclose((basis.T @ psi)**2, weights, atol=1e-9)
    m = spin_density(psi)
    assert np.allclose(m, [(1 - m2) / 2, m2, (1 - m2) / 2], atol=1e-9)
    assert m[1] < 0 and np.allclose(density(psi), 1)
    assert abs(mean(s_squared, psi) - 0.75) < 1e-9
    levels = np.linalg.eigvalsh(H[np.ix_(three, three)])  # every Sz
    assert np.allclose(levels[:2], E) and levels[2] - E > 1e-3

# ---------- limits, from the diagonalization ----------
weak = spin_density(exact_ground(1e-4)[1])[1] / 1e-4
assert abs(weak + 1 / (8 * np.sqrt(2))) < 1e-4
strong = (spin_density(exact_ground(200.0)[1])[1] + 1 / 3) * 200.0**2
assert abs(strong - 2) < 0.01

# ---------- random determinants, complex orbitals ----------
rng = np.random.default_rng(7)


def random_orbitals():
    z = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
    return np.linalg.qr(z)[0].T


lowest_restricted = 1.0
negative_count = 0
n_random = 400
for _ in range(n_random):
    f = random_orbitals()
    restricted = determinant([f[0], f[1]], [f[0]])
    m = spin_density(restricted)
    assert np.allclose(m, abs(f[1])**2)
    assert abs(mean(s_squared, restricted) - 0.75) < 1e-9
    lowest_restricted = min(lowest_restricted, m.min())
    g = random_orbitals()
    unrestricted = determinant([f[0], f[1]], [g[0]])
    excess = mean(s_squared, unrestricted) - 0.75
    assert abs(excess - abs(np.vdot(f[2], g[0]))**2) < 1e-9
    m_centre = spin_density(unrestricted)[1]
    if m_centre < 0:
        negative_count += 1
        assert excess >= m_centre**2 - 1e-10
assert lowest_restricted > -1e-12 and negative_count > 20

# ---------- Kohn-Sham determinant with the exact spin densities ----------


def kohn_sham(U):
    m2 = formula(U)[2]
    b, a = np.sqrt((1 - m2) / 2), np.sqrt((1 + m2) / 4)
    w_down = 2 * a / b - b / a
    chain = -np.array([[0.0, 1, 0], [1, 0, 1], [0, 1, 0]])
    up = np.linalg.eigh(chain + np.diag([0, -w_down, 0]))[1]
    down = np.linalg.eigh(chain + np.diag([0, w_down, 0]))[1]
    return a, b, w_down, determinant([up[:, 0], up[:, 1]], [down[:, 0]])


for U in U_table:
    psi = exact_ground(U)[1]
    ks = kohn_sham(U)[3]
    m_exact = spin_density(psi)
    assert np.allclose(spin_density(ks), m_exact, atol=1e-8)
    assert np.allclose(density(ks), density(psi), atol=1e-8)
    assert abs(mean(s_squared, ks) - 0.75 - m_exact[1]**2) < 1e-8

# ---------- worked example ----------
U = 4.0
H = hopping + U * double_occ
E, psi = exact_ground(U)
e, weights, m2 = formula(U)
m = spin_density(psi)
a, b, w_down, ks = kohn_sham(U)
free = np.linalg.eigh(-np.array([[0.0, 1, 0], [1, 0, 1], [0, 1, 0]]))[1]
ro = determinant([free[:, 0], free[:, 1]], [free[:, 0]])
E_ro = mean(H, ro)
assert abs(E_ro - (5 * U / 8 - 2 * np.sqrt(2))) < 1e-9
site = np.eye(3)
neel = determinant([site[0], site[2]], [site[1]])

print(f"Worked example: U = {U:.1f} t")
print(f"positive root e of the cubic = {e:.6f} t")
print(f"e + U = {e + U:.6f} t")
print(f"ground energy, diagonalization = {E:.6f} t")
print(f"amplitude ratio G/D = {np.sqrt(6) / e:.6f}")
print(f"amplitude ratio C/D = {np.sqrt(2) / (e + U):.6f}")
for name, w in zip("GDC", weights):
    print(f"weight of {name} = {w:.6f}")
print(f"m2 from the formula = {m2:.6f}")
print("m1, m2, m3 from diagonalization =", " ".join(f"{x:.6f}" for x in m))
print("n1, n2, n3 from diagonalization =", " ".join(f"{x:.6f}" for x in density(psi)))
print(f"<S^2> of the interacting state = {mean(s_squared, psi):.6f}")
print("Restricted determinant of the U = 0 orbitals, at the same U:")
print("  m1, m2, m3 =", " ".join(f"{abs(x):.6f}" for x in spin_density(ro)))
print(f"  energy = {E_ro:.6f} t")
print(f"  energy above the ground state = {E_ro - E:.6f} t")
print("Kohn-Sham determinant with the exact spin densities:")
print(f"  a = {a:.6f}, b = {b:.6f}")
print(f"  central potential, spin down = {w_down:.6f} t")
print(f"  central potential, spin up = {-w_down:.6f} t")
print("  m1, m2, m3 =", " ".join(f"{x:.6f}" for x in spin_density(ks)))
print(f"  <S^2> = {mean(s_squared, ks):.6f}")
print(f"  m2 squared = {m2**2:.6f}")
print("Site determinant up-down-up:")
print("  m1, m2, m3 =", " ".join(f"{x:.3f}" for x in spin_density(neel)))
print(f"  <S^2> = {mean(s_squared, neel):.3f}")
print("U/t, ground energy/t, m2 (diagonalization):")
for u in U_table:
    Eu, state = exact_ground(u)
    print(f"  {u:5.1f}  {Eu:.6f}  {spin_density(state)[1]:.6f}")
print(f"m2*t/U at U = 0.0001 t: {weak:.5f}; limit {-1 / (8 * np.sqrt(2)):.5f}")
print(f"(m2 + 1/3)*(U/t)^2 at U = 200 t: {strong:.4f}")
print(f"random determinants of each kind: {n_random}")
print(f"smallest site spin density, restricted: {lowest_restricted:.2e}")
print(f"unrestricted ones with m2 < 0: {negative_count}")
print("tests ok")
```

Printed output:

```
Worked example: U = 4.0 t
positive root e of the cubic = 1.236068 t
e + U = 5.236068 t
ground energy, diagonalization = -1.236068 t
amplitude ratio G/D = 1.981679
amplitude ratio C/D = 0.270091
weight of G = 0.785410
weight of D = 0.200000
weight of C = 0.014590
m2 from the formula = -0.247214
m1, m2, m3 from diagonalization = 0.623607 -0.247214 0.623607
n1, n2, n3 from diagonalization = 1.000000 1.000000 1.000000
<S^2> of the interacting state = 0.750000
Restricted determinant of the U = 0 orbitals, at the same U:
  m1, m2, m3 = 0.500000 0.000000 0.500000
  energy = -0.328427 t
  energy above the ground state = 0.907641 t
Kohn-Sham determinant with the exact spin densities:
  a = 0.433816, b = 0.789688
  central potential, spin down = -0.721624 t
  central potential, spin up = 0.721624 t
  m1, m2, m3 = 0.623607 -0.247214 0.623607
  <S^2> = 0.811115
  m2 squared = 0.061115
Site determinant up-down-up:
  m1, m2, m3 = 1.000 -1.000 1.000
  <S^2> = 1.750
U/t, ground energy/t, m2 (diagonalization):
    0.5  -2.530746  -0.043877
    1.0  -2.263543  -0.085876
    2.0  -1.820089  -0.158291
    4.0  -1.236068  -0.247214
    8.0  -0.707712  -0.305000
   16.0  -0.369296  -0.325705
   50.0  -0.119809  -0.332535
m2*t/U at U = 0.0001 t: -0.08839; limit -0.08839
(m2 + 1/3)*(U/t)^2 at U = 200 t: 1.9997
random determinants of each kind: 400
smallest site spin density, restricted: 1.56e-04
unrestricted ones with m2 < 0: 71
tests ok
```
